# Random Spin-Transfer Torque from Tunnelling and Its Fluctuation-Dissipation Limit: test program

```python
"""
Random spin torque on the free layer F of a magnetic tunnel junction.

Result under test (zero frequency, lowest order in tunnelling):
    D = (hbar^2 / 4 e^2) G_sf(theta) eV coth(eV / 2kT)
    G_sf = G_AP cos^2(theta/2) + G_P sin^2(theta/2)
and at V = 0:  D = 2 kT eta, with eta the friction coefficient of a slow
rotation of the magnetization caused by the same tunnelling.

D       integral over time of the symmetrized torque correlator, per axis
G_P/AP  charge conductance for parallel / antiparallel layers
theta   angle between free (F) and fixed (P) majority-spin directions
L       total angular momentum of the free layer; alpha = eta / L

The microscopic tests use discrete levels and units hbar = e = kT = 1.
The spin z axis is the free-layer direction; the fixed one lies in the xz plane.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_continuous_lyapunov
from scipy.sparse import csr_matrix, identity, kron

# ---------- discrete-level model of the junction ----------
N = 300                                   # orbitals per layer
BROAD = 0.10                              # width of the energy delta function
half_F = (14.0, 20.0)                     # half band widths, majority, minority
half_P = (15.0, 22.0)


def band(half_width):
    return half_width * (2 * (np.arange(N) + 0.5) / N - 1)


energy_F = np.concatenate([band(h) for h in half_F])
energy_P = np.concatenate([band(h) for h in half_P])
energy = np.concatenate([energy_F, energy_P])
gap = energy[:, None] - energy[None, :]

sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_y = np.array([[0, -1j], [1j, 0]], complex)


def delta_function(x):
    return np.exp(-0.5 * (x / BROAD) ** 2) / (BROAD * np.sqrt(2 * np.pi))


delta_zero = delta_function(gap)


def spinor_overlap(theta):
    c, s = np.cos(theta / 2), np.sin(theta / 2)
    return np.array([[c, -s], [s, c]], complex)


flat = np.ones((N, N))
# barrier amplitude that depends on the orbital, for the non-ohmic test
sloped = (1 + 0.06 * band(half_F[0]))[:, None] * np.ones((1, N))


def tunnel_hamiltonian(theta, orbital=flat):
    H = np.zeros((4 * N, 4 * N), complex)
    block = np.kron(spinor_overlap(theta), orbital)
    H[:2 * N, 2 * N:] = block
    H[2 * N:, :2 * N] = block.conj().T
    return H


def free_layer_operator(spin_matrix):
    on_layer = np.diag([1.0, 0.0])
    return csr_matrix(kron(on_layer, kron(spin_matrix, identity(N))))


S_x = free_layer_operator(sigma_x / 2)
S_y = free_layer_operator(sigma_y / 2)
number_F = free_layer_operator(np.eye(2))


def time_derivative(H, S):
    return 1j * (np.asarray(H @ S) - np.asarray(S @ H))


def fermi(e, mu):
    return 1 / (np.exp(e - mu) + 1)


def occupations(voltage):
    return np.concatenate([fermi(energy_F, 0.0), fermi(energy_P, voltage)])


def noise(T1, T2, voltage, frequency=0.0):
    """Symmetrized spectrum from Wick's theorem, uncoupled evolution."""
    f = occupations(voltage)
    occ = 0.5 * (np.outer(f, 1 - f) + np.outer(1 - f, f))
    d = delta_zero if frequency == 0 else delta_function(gap + frequency)
    return 2 * np.pi * np.sum(T1 * T2.T * occ * d).real


def mean_rate(T, H, voltage):
    """Dissipative part of the first-order response of T to H."""
    f = occupations(voltage)
    return (-1j * np.pi * np.sum(T * H.T * (f[:, None] - f[None, :])
                                 * delta_zero)).real


def charge_current(theta, voltage, orbital=flat):
    H = tunnel_hamiltonian(theta, orbital)
    return mean_rate(time_derivative(H, number_F), H, voltage)


def x_coth(x):
    """x coth(x/2), equal to 2 at x = 0."""
    return 2.0 if abs(x) < 1e-9 else x / np.tanh(x / 2)


def close(a, b, tol=3e-3):
    return abs(a - b) <= tol * abs(b)


# tolerance 3e-3: finite level broadening shifts the noise by about 1e-3
gP = charge_current(0.0, 1.0)
gAP = charge_current(np.pi, 1.0)


def g_flip(theta):
    return gAP * np.cos(theta / 2) ** 2 + gP * np.sin(theta / 2) ** 2


# angle dependence, isotropy and missing cross-correlation
for theta in (0.0, 1.1, 2.4):
    H = tunnel_hamiltonian(theta)
    Tx, Ty = time_derivative(H, S_x), time_derivative(H, S_y)
    target = g_flip(theta) * x_coth(3.0) / 4
    assert close(noise(Tx, Tx, 3.0), target)
    assert close(noise(Ty, Ty, 3.0), target)
    assert abs(noise(Tx, Ty, 3.0)) < 1e-6 * target

# voltage dependence at one angle
theta = 1.1
H = tunnel_hamiltonian(theta)
Tx, Ty = time_derivative(H, S_x), time_derivative(H, S_y)
voltage_table = []
for v in (0.0, 1.0, 3.0, 6.0):
    direct = noise(Tx, Tx, v)
    law = g_flip(theta) * x_coth(v) / 4
    assert close(direct, law)
    voltage_table.append((v, direct / g_flip(theta), law / g_flip(theta)))

# finite frequency
w = 2.0
finite_w = g_flip(theta) / 8 * (x_coth(3.0 + w) + x_coth(3.0 - w))
assert close(noise(Tx, Tx, 3.0, w), finite_w)

# mean torque: channel conductances from level densities
density_F = [N / (2 * h) for h in half_F]
density_P = [N / (2 * h) for h in half_P]
polar_sum = 2 * np.pi * sum(density_F) * (density_P[0] - density_P[1])
assert close(mean_rate(Tx, H, 3.0), 3.0 * np.sin(theta) * polar_sum / 4)

# energy-dependent barrier: noise follows the current at pi - theta
H_s = tunnel_hamiltonian(theta, sloped)
T_s = time_derivative(H_s, S_x)
noise_s = noise(T_s, T_s, 3.0)
flip_current = charge_current(np.pi - theta, 3.0, sloped)
assert close(noise_s, flip_current / np.tanh(1.5) / 4)
ohmic = charge_current(np.pi - theta, 0.05, sloped) / 0.05 * x_coth(3.0) / 4
assert abs(ohmic / noise_s - 1) > 0.05     # the constant-G law fails here


# ---------- friction from the energy absorbed in a slow rotation ----------
# The motion of the spin basis is left out. At finite bias this is valid only
# for e|V| much smaller than the exchange splitting.
def friction(theta, axis, voltage, peak=0.002, duration=5.0):
    """Rotate the free layer by a Gaussian angle pulse; W / int(phi_dot^2)."""
    t = np.linspace(-7 * duration, 7 * duration, 701)
    dt = t[1] - t[0]
    phi = peak * np.exp(-0.5 * (t / duration) ** 2)
    grid = np.linspace(-2, 2, 2001)
    wave = np.cos(np.outer(grid, t))       # the pulse is even in time
    even_ft = wave @ (np.cos(phi / 2) - 1) * dt
    odd_ft = wave @ np.sin(phi / 2) * dt
    e_gap = energy_F[:, None] - energy_P[None, :]
    a = np.interp(e_gap, grid, even_ft, left=0, right=0)
    b = np.interp(e_gap, grid, odd_ft, left=0, right=0)
    U = spinor_overlap(theta)
    amplitude = a * np.kron(U, flat) + 1j * b * np.kron(axis @ U, flat)
    df = fermi(energy_P, voltage)[None, :] - fermi(energy_F, 0.0)[:, None]
    work = np.sum(np.abs(amplitude) ** 2 * df * e_gap)
    phi_dot = np.gradient(phi, dt)
    return work / (np.sum(phi_dot ** 2) * dt)


eta_x = friction(theta, sigma_x, 0.0)
eta_y = friction(theta, sigma_y, 0.0)
eta_biased = friction(theta, sigma_x, 3.0)
assert close(eta_x, g_flip(theta) / 4, 5e-3)   # 5e-3: finite-difference phi_dot
assert close(eta_y, eta_x, 5e-3)
assert close(eta_biased, eta_x, 5e-3)
fdt_ratio = noise(Tx, Tx, 0.0) / (2 * eta_x)
assert abs(fdt_ratio - 1) < 6e-3


# ---------- linearized Landau-Lifshitz-Gilbert dynamics ----------
def llg_drift(kx, ky, alpha, L, restoring=0.0):
    inverse = np.linalg.inv(np.array([[1, alpha], [-alpha, 1]]))
    force = np.array([[-restoring, -ky], [kx, -restoring]])
    return inverse @ force / L, inverse / L


kx, ky, alpha_t, L_t, kT_t = 1.3, 4.7, 0.08, 2.1, 0.01
drift, inject = llg_drift(kx, ky, alpha_t, L_t)
cov = solve_continuous_lyapunov(
    drift, -2 * alpha_t * L_t * kT_t * inject @ inject.T)
assert np.allclose(cov, np.diag([kT_t / kx, kT_t / ky]), rtol=1e-9, atol=1e-12)
# a mean torque a sin(theta) away from p cancels damping at a = alpha L omega
# when the precession is circular
omega_t = kx / L_t
for factor, unstable in ((0.97, False), (1.03, True)):
    M, _ = llg_drift(kx, kx, alpha_t, L_t, -factor * alpha_t * L_t * omega_t)
    assert (np.linalg.eigvals(M).real.max() > 0) == unstable

# ---------- worked example: CoFeB/MgO junction, rough typical values ----------
hbar, e, kB = const.hbar, const.e, const.k
gamma = const.physical_constants["electron gyromag. ratio"][0]
diameter, thickness = 40e-9, 1.5e-9
RA, TMR, Ms, alpha0 = 5e-12, 1.5, 1.0e6, 0.01
freq, V = 5e9, 0.05
area = np.pi * diameter ** 2 / 4
moment = Ms * area * thickness
L = moment / gamma
G_P = area / RA
G_AP = G_P / (1 + TMR)


def conductance_flip(angle):
    return G_AP * np.cos(angle / 2) ** 2 + G_P * np.sin(angle / 2) ** 2


def tunnel_noise(angle, volt, T):
    return (hbar ** 2 / (4 * e ** 2) * conductance_flip(angle)
            * kB * T * x_coth(e * volt / (kB * T)))


def tunnel_damping(angle):
    return hbar ** 2 * conductance_flip(angle) / (4 * e ** 2 * L)


print("MODEL TESTS (hbar = e = kT = 1, theta = 1.1 rad)")
print(f"G_AP/G_P of the level model: {gAP / gP:.4f}")
for v, direct, law in voltage_table:
    print(f"eV/kT = {v:.0f}: D/G_sf direct {direct:.4f}, law {law:.4f}")
print(f"noise / (2 kT x friction) at zero bias: {fdt_ratio:.4f}")
print(f"friction at eV = 3 kT / friction at zero bias, large exchange splitting: {eta_biased/eta_x:.4f}")
print(f"sloped barrier: constant-G law / direct noise: {ohmic/noise_s:.3f}")
print("EXAMPLE INPUTS (rough typical CoFeB/MgO)")
print(f"diameter {diameter*1e9:.0f} nm, free layer {thickness*1e9:.1f} nm")
print(f"RA {RA*1e12:.1f} ohm um2, TMR {TMR*100:.0f} %, Ms {Ms/1e6:.1f} MA/m")
print(f"Gilbert damping {alpha0}, precession {freq/1e9:.0f} GHz, "
      f"read voltage {V*1e3:.0f} mV")
print("EXAMPLE RESULTS")
print(f"area: {area*1e18:.1f} nm2; L/hbar: {L/hbar:.3e}")
print(f"G_P: {G_P*1e6:.1f} uS; G_AP: {G_AP*1e6:.1f} uS")
for name, angle in (("0", 0.0), ("90", np.pi / 2), ("180", np.pi)):
    print(f"theta {name} deg: G_sf {conductance_flip(angle)*1e6:.1f} uS, "
          f"tunnelling damping {tunnel_damping(angle):.3e}")
for T in (300.0, 4.2):
    D0, DV = tunnel_noise(0, 0, T), tunnel_noise(0, V, T)
    DG = 2 * alpha0 * L * kB * T
    unit = hbar ** 2 * 1e9
    print(f"T = {T} K, parallel: eV/2kT = {e*V/(2*kB*T):.3f}")
    print(f"  tunnel D: {D0/unit:.3e} at 0 V, {DV/unit:.3e} at bias, hbar2/ns")
    print(f"  bias factor {DV/D0:.3f}; noise temperature {T*DV/D0:.1f} K")
    print(f"  Gilbert D: {DG/unit:.3e} hbar2/ns; tunnel/Gilbert {DV/DG:.3e}")
    print(f"  field noise (two-sided): tunnel {np.sqrt(DV)/moment*1e9:.4f}, "
          f"Gilbert {np.sqrt(DG)/moment*1e9:.3f} nT/sqrt(Hz)")
    V_equal = 2 * kB * T * alpha0 / (e * tunnel_damping(0))
    print(f"  voltage for tunnel = Gilbert noise (constant conductance): {V_equal:.3g} V")

# ---------- size of the neglected effects ----------
print("NEGLECTED EFFECTS")
for T in (300.0, 4.2):
    print(f"hf/kT at {T} K: {const.h*freq/(kB*T):.2e}")
k_fermi = 1e10                             # rough metallic value, 1/m
channels = 2 * k_fermi ** 2 * area / (4 * np.pi)
transparency = G_P * const.h / e ** 2 / channels
print(f"mean barrier transparency (kF = {k_fermi*1e-9:.0f} /nm): "
      f"{transparency:.1e}")
polarization = np.sqrt((G_P - G_AP) / (G_P + G_AP))
torque_per_volt = hbar / (4 * e) * (G_P + G_AP) * polarization
V_c = alpha0 * L * 2 * np.pi * freq / torque_per_volt
print(f"polarization {polarization:.3f}; mean torque cancels damping (circular precession) at "
      f"{V_c*1e3:.1f} mV")
print(f"mean torque / Gilbert damping torque at read voltage (circular precession): {V/V_c:.2f}")
V_half, V_break = 0.5, 1.0                 # rough typical values, V
drop = 1 - 1 / (1 + (V / V_half) ** 2)
print(f"TMR drop at read voltage (quadratic onset, half at {V_half} V): {drop*100:.1f} %")
print(f"read voltage / rough breakdown voltage of {V_break:.0f} V: "
      f"{V/V_break:.2f}")
# Joule heat leaves through two metal half-spaces, Wiedemann-Franz conduction;
# a low estimate, since the thermal resistance of the pillar is left out
resistivity = 2e-7
lorenz = np.pi ** 2 / 3 * (kB / e) ** 2
power = G_P * V ** 2
print(f"Joule power {power*1e6:.3f} uW; electrode resistivity "
      f"{resistivity*1e8:.0f} uohm cm")
for T in (300.0, 4.2):
    hot = np.sqrt(T ** 2 + power * resistivity / (2 * diameter * lorenz))
    print(f"bath {T} K: heated junction (no pillar) {hot:.2f} K, "
          f"Gilbert noise up by {100*(hot/T-1):.2f} %")

print("all good")
```

It prints:

```
MODEL TESTS (hbar = e = kT = 1, theta = 1.1 rad)
G_AP/G_P of the level model: 0.9354
eV/kT = 0: D/G_sf direct 0.5004, law 0.5000
eV/kT = 1: D/G_sf direct 0.5414, law 0.5410
eV/kT = 3: D/G_sf direct 0.8288, law 0.8286
eV/kT = 6: D/G_sf direct 1.5074, law 1.5075
noise / (2 kT x friction) at zero bias: 1.0006
friction at eV = 3 kT / friction at zero bias, large exchange splitting: 1.0000
sloped barrier: constant-G law / direct noise: 0.871
EXAMPLE INPUTS (rough typical CoFeB/MgO)
diameter 40 nm, free layer 1.5 nm
RA 5.0 ohm um2, TMR 150 %, Ms 1.0 MA/m
Gilbert damping 0.01, precession 5 GHz, read voltage 50 mV
EXAMPLE RESULTS
area: 1256.6 nm2; L/hbar: 1.015e+05
G_P: 251.3 uS; G_AP: 100.5 uS
theta 0 deg: G_sf 100.5 uS, tunnelling damping 1.017e-06
theta 90 deg: G_sf 175.9 uS, tunnelling damping 1.780e-06
theta 180 deg: G_sf 251.3 uS, tunnelling damping 2.543e-06
T = 300.0 K, parallel: eV/2kT = 0.967
  tunnel D: 8.111e+03 at 0 V, 1.049e+04 at bias, hbar2/ns
  bias factor 1.294; noise temperature 388.2 K
  Gilbert D: 7.974e+07 hbar2/ns; tunnel/Gilbert 1.316e-04
  field noise (two-sided): tunnel 0.1812, Gilbert 15.798 nT/sqrt(Hz)
  voltage for tunnel = Gilbert noise (constant conductance): 508 V
T = 4.2 K, parallel: eV/2kT = 69.075
  tunnel D: 1.135e+02 at 0 V, 7.843e+03 at bias, hbar2/ns
  bias factor 69.075; noise temperature 290.1 K
  Gilbert D: 1.116e+06 hbar2/ns; tunnel/Gilbert 7.026e-03
  field noise (two-sided): tunnel 0.1567, Gilbert 1.869 nT/sqrt(Hz)
  voltage for tunnel = Gilbert noise (constant conductance): 7.12 V
NEGLECTED EFFECTS
hf/kT at 300.0 K: 8.00e-04
hf/kT at 4.2 K: 5.71e-02
mean barrier transparency (kF = 10 /nm): 3.2e-04
polarization 0.655; mean torque cancels damping (circular precession) at 88.7 mV
mean torque / Gilbert damping torque at read voltage (circular precession): 0.56
TMR drop at read voltage (quadratic onset, half at 0.5 V): 1.0 %
read voltage / rough breakdown voltage of 1 V: 0.05
Joule power 0.628 uW; electrode resistivity 20 uohm cm
bath 300.0 K: heated junction (no pillar) 300.11 K, Gilbert noise up by 0.04 %
bath 4.2 K: heated junction (no pillar) 9.05 K, Gilbert noise up by 115.52 %
all good
```
